# 1/f noise of a constriction contact

**Student:** Two oxide grains touch at a small spot. I would count the carriers in the grains, divide Hooge's constant by that number, and call the result the relative noise. Why not?

**Lecturer:** Because the current is not spread evenly over the grains. We need a weight for each piece of material, and the weight follows from these premises.

1. The fluctuations are slow enough for steady-current equations at each instant: $\mathbf E=\rho\mathbf J$, $\mathbf E=-\nabla\varphi$, $\nabla\cdot\mathbf J=0$. This local Ohm's law is assumed to hold down to the size of the spot.
2. The resistor has two equipotential electrodes and is insulated elsewhere. The total current $I$ is held constant.
3. The resistivity is $\rho+\delta\rho(\mathbf r,t)$, with uniform mean $\rho$ and $|\delta\rho|\ll\rho$. We work to first order in $\delta\rho$.
4. Divide the material into cells of volume $\Delta V$, small on the scale over which $\mathbf J$ changes, yet large enough for premise 3 to hold for the cell averages. Different cells fluctuate without correlation, and each cell average has the Hooge spectrum
$$S_{\rho}^{\text{cell}}(f)=\frac{\alpha\rho^2}{n f\,\Delta V}.$$

Here $n$ is the carrier density, $\alpha$ is Hooge's dimensionless constant, and both are uniform. All spectral densities are one-sided, with $f>0$.

## From resistivity to resistance

**Student:** If one cell becomes more resistive, the current flows around it. Surely you must solve for the new current pattern first.

**Lecturer:** Not to first order. Let unprimed fields belong to $\rho$ and primed fields to $\rho'=\rho+\delta\rho$, with the same $I$. Since $\nabla\cdot\mathbf J=0$, the divergence theorem gives
$$\int \mathbf E'\cdot\mathbf J\,dV=-\int\nabla\cdot(\varphi'\mathbf J)\,dV=-\oint\varphi'\,\mathbf J\cdot d\mathbf A=V'I.$$

The insulated surface contributes nothing. Each electrode contributes its constant potential times the current through it, and the difference of those potentials is the voltage $V'$.

**Student:** And with the primes exchanged?

**Lecturer:** The same steps give $\int\mathbf E\cdot\mathbf J'\,dV=VI$, because the total current is unchanged. Subtract, and insert Ohm's law in both terms:
$$(V'-V)I=\int(\rho'\,\mathbf J'\cdot\mathbf J-\rho\,\mathbf J\cdot\mathbf J')\,dV=\int\delta\rho\,\mathbf J'\cdot\mathbf J\,dV.$$

The factor $\delta\rho$ is already first order. Replacing $\mathbf J'$ by $\mathbf J$ therefore changes the right side at second order only. Dividing by $I^2$,
$$\delta R=\frac{1}{I^2}\int\delta\rho\,J^2\,dV.$$

**Student:** So the rerouting is a second-order matter. Where does the fourth power come from?

**Lecturer:** From squaring the weights. In terms of cells,
$$\delta R=\sum_k w_k\,\delta\rho_k,\qquad w_k=\frac{J_k^2\,\Delta V}{I^2}.$$

Spectra of uncorrelated terms add with squared weights:
$$S_R=\sum_k w_k^2\,\frac{\alpha\rho^2}{nf\,\Delta V}=\frac{\alpha\rho^2}{nfI^4}\sum_k J_k^4\,\Delta V.$$

One factor $\Delta V$ has cancelled. Because $\mathbf J$ varies little across a cell, the sum becomes an integral:
$$\boxed{S_R=\frac{\alpha\rho^2}{nfI^4}\int J^4\,dV}$$

**Student:** I want my carrier count back for a plain bar.

**Lecturer:** Take length $L$ and cross-section $A$, so that $J=I/A$ and $R=\rho L/A$. The integral is $I^4L/A^3$, hence
$$\frac{S_R}{R^2}=\frac{\alpha\rho^2L}{nfA^3}\,\frac{A^2}{\rho^2L^2}=\frac{\alpha}{nALf}.$$

The denominator contains $nAL$, the number of carriers in the bar. Your count is right for uniform current.

## The hemispherical contact

**Student:** Now the spot. What shape do you give it?

**Lecturer:** A model shape. An insulating plane separates two half-spaces of the same material. A perfectly conducting, noiseless ball of radius $a$ is centred in a hole in that plane and joins them. The outer electrodes are large hemispheres whose radius tends to infinity.

On each side the current is radial and crosses hemispheres of area $2\pi r^2$:
$$J(r)=\frac{I}{2\pi r^2},\qquad r\ge a.$$

**Student:** You guessed that. Why is it the solution?

**Lecturer:** Check the conditions. The same current crosses every hemisphere, so the divergence vanishes. A radial field depending on $r$ alone is a gradient. It has no component normal to the insulating plane, and its potential is constant on both electrodes. With the total current prescribed, these conditions fix the current density.

A shell of thickness $dr$ has resistance $\rho\,dr/(2\pi r^2)$. The two sides are in series, so
$$R=2\int_a^\infty\frac{\rho\,dr}{2\pi r^2}=\frac{\rho}{\pi a}.$$

**Student:** Does the noise of the two sides also simply double?

**Lecturer:** Its spectral density does. The ball stays equipotential when the resistivity fluctuates, so our formula applies to each side separately. The two resistance changes add, and they are uncorrelated. Together the sides give
$$\int J^4\,dV=2\int_a^\infty\frac{I^4}{(2\pi)^4r^8}\,2\pi r^2\,dr
=\frac{2I^4}{(2\pi)^3}\int_a^\infty\frac{dr}{r^6}.$$

The last integral is $1/(5a^5)$, so
$$\int J^4\,dV=\frac{I^4}{20\pi^3a^5},\qquad
S_R=\frac{\alpha\rho^2}{20\pi^3nf\,a^5}.$$

Divide by $R^2=\rho^2/(\pi^2a^2)$:
$$\boxed{\frac{S_R}{R^2}=\frac{\alpha}{20\pi\,n\,a^3f}}$$

**Student:** The half-spaces hold infinitely many carriers, yet the noise is finite. My count would have given zero.

**Lecturer:** The distant carriers see little current. Integrating from $r$ instead of $a$ shows that the region beyond $r$ supplies a fraction $a/r$ of the resistance but $(a/r)^5$ of $S_R$. Beyond $r=2a$ lies half of the resistance and 1/32 of the noise power. The contact acts like a uniform bar containing $N_{\text{eff}}=20\pi na^3$ carriers.

**Student:** Real grains end somewhere. Suppose I put the outer electrodes at a finite radius $b$.

**Lecturer:** Then the resistance acquires a factor $1-a/b$, and $S_R$ a factor $1-(a/b)^5$. The relative noise is multiplied by
$$F=\frac{1-(a/b)^5}{(1-a/b)^2}.$$

This tends to 1 as $b/a\to\infty$, which recovers the boxed result.

## Scaling with resistance

**Student:** I can measure $R$, but not $a$. Can we eliminate the radius?

**Lecturer:** For the half-space model, $a=\rho/(\pi R)$. Substitution gives
$$S_R=\frac{\alpha\rho^2}{20\pi^3nf}\left(\frac{\pi R}{\rho}\right)^5=\frac{\pi^2\alpha}{20\,nf\rho^3}\,R^5.$$

So $S_R\propto R^5$ when the radius varies while $\rho$, $n$, $\alpha$ and $f$ stay fixed. The relative noise $S_R/R^2$ then varies as $R^3$.

**Student:** What if I change $R$ by changing the resistivity?

**Lecturer:** Then the premise of the fifth power is gone. At fixed $a$, $n$, $\alpha$ and $f$, the boxed ratio does not contain $\rho$, so $S_R\propto R^2$.

## Many spots in parallel

**Student:** A film has many contacts. More noise sources should mean more noise.

**Lecturer:** Put $N$ equal contacts in parallel between the same two equipotential terminals. Let them share no resistive material, so that their currents do not disturb each other and their fluctuations are uncorrelated. The total resistance obeys
$$\frac1{R_N}=\sum_{i=1}^N\frac1{R_i}.$$

Differentiate, then set all mean resistances equal to $R$, so that $R_N=R/N$:
$$\delta R_N=\sum_i\frac{R_N^2}{R_i^2}\,\delta R_i=\frac1{N^2}\sum_i\delta R_i.$$

The $N$ uncorrelated terms give $S_{R_N}=N\,S_R/N^4=S_R/N^3$. Therefore
$$\boxed{\frac{S_{R_N}}{R_N^2}=\frac1N\,\frac{S_R}{R^2}=\frac{\alpha}{20\pi\,nN a^3f}}$$

The relative noise power falls as $1/N$, and the relative rms fluctuation as $1/\sqrt N$.

**Student:** Then I should replace one large spot by many small ones.

**Lecturer:** Not at the same total resistance. The $1/N$ law keeps the radius of each spot fixed. If one spot of radius $a_1$ is replaced by $N$ spots with the same total resistance, then $\rho/(\pi Na)=\rho/(\pi a_1)$, so $a=a_1/N$. The relative noise becomes
$$\frac{\alpha}{20\pi\,nN(a_1/N)^3f}=N^2\,\frac{\alpha}{20\pi\,na_1^3f}.$$

Splitting the spot raises the relative noise power by $N^2$. Adding further spots of the original size lowers it.

## Grain contacts in a RuO₂ thick-film resistor

**Student:** Give me numbers for one grain-to-grain contact.

**Lecturer:** We use a model of the RuO₂ film in which touching grains form symmetric ohmic constrictions. All its material and geometric parameters are assumed: $\rho=$ 10⁻⁶ Ω m, $n=$ 10²² cm⁻³, $\alpha=$ 10⁻³ and $a=$ 5 nm. With half-spaces for the grains,
$$R=\frac{\rho}{\pi a},\qquad N_{\text{eff}}=20\pi na^3.$$

These give $R=$ 63.7 Ω and $N_{\text{eff}}=$ 7.85 × 10⁴. At $f=$ 1 Hz the relative noise is $S_R/R^2=$ 1.27 × 10⁻⁸ Hz⁻¹, and $S_R=$ 5.16 × 10⁻⁵ Ω² Hz⁻¹.

**Student:** How large a fluctuation is that on a meter?

**Lecturer:** Choose a band from $f_1=$ 1 Hz to $f_2=$ 100 Hz. Integrating the one-sided spectrum gives the relative variance in that band:
$$\frac{\langle\delta R^2\rangle}{R^2}=\int_{f_1}^{f_2}\frac{\alpha}{N_{\text{eff}}f}\,df=\frac{\alpha}{N_{\text{eff}}}\ln\frac{f_2}{f_1}.$$

Its square root is 2.42 × 10⁻⁴, which corresponds to an rms resistance fluctuation of 0.0154 Ω.

**Student:** And if each grain ends at a hemispherical electrode?

**Lecturer:** For an assumed outer radius $b=$ 100 nm, the factor is $F=$ 1.11. The relative noise power of the contact rises by this factor.

**Student:** Finally, put several such contacts side by side.

**Lecturer:** Return to the half-space values and take an assumed number $N=$ 100 of equal, independent contacts in parallel. The total resistance is 0.637 Ω. At 1 Hz the relative noise power is 1.27 × 10⁻¹⁰ Hz⁻¹, and the relative rms fluctuation in the same band is 2.42 × 10⁻⁵.